# Threshold field and negative differential mobility in a two-valley GaAs model: test program

```python
"""Two-valley electron-temperature model of negative differential mobility.

Result under test: with theta = k*Te and theta_L = k*TL in eV,
  dv/dF = mu*(1-q)/(1+q),
  q = (theta-theta_L)*(p/theta + gap*g/theta**2),
  g = (1-b)*r/((1+r)*(1+b*r)), r = R*exp(-gap/theta).
The velocity peak is the lower root q=1.
F: field; v: mean drift velocity; mu: mean mobility; r: satellite/central
population ratio; R: density-of-states ratio; b: satellite/central mobility;
p: central mobility varies as Te**(-p); tau: energy relaxation time.
Both valley sets share Te. Fields are V/m and mobilities m^2/(V s) internally.
The round valley and mobility inputs have the rough size appropriate to GaAs.
The constant tau is an assumed value, and the threshold field depends on it.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

K_EV = const.k / const.e
T_LATTICE = 300.0
TH_L = K_EV * T_LATTICE
M1, M2, N_SAT = 0.07, 0.20, 4
GAP, MU_COLD, B, P = 0.30, 0.80, 0.05, 0.5
TAU = 2e-12
R = N_SAT * (M2 / M1) ** 1.5
PHONON = 0.03


def mobility_from_ratio(theta, r, b=B, p=P):
    central = MU_COLD * (TH_L / theta) ** p
    return central * (1 + b * r) / (1 + r)


def mobility(theta, gap=GAP, ratio=R, b=B, p=P):
    return mobility_from_ratio(theta, ratio * np.exp(-gap / theta), b, p)


def q_index(theta, gap=GAP, ratio=R, b=B, p=P):
    r = ratio * np.exp(-gap / theta)
    g = (1 - b) * r / ((1 + r) * (1 + b * r))
    return (theta - TH_L) * (p / theta + gap * g / theta**2)


def field_from_theta(theta, tau=TAU, **model):
    return np.sqrt(1.5 * (theta - TH_L) / (tau * mobility(theta, **model)))


def differential_mobility(theta, **model):
    q = q_index(theta, **model)
    return mobility(theta, **model) * (1 - q) / (1 + q)


def threshold_theta(**model):
    return brentq(lambda t: q_index(t, **model) - 1, 1.01 * TH_L, 0.12)


def solve_theta(field, tau=TAU, **model):
    """Solve Joule heating = energy loss directly at a fixed field."""
    upper = TH_L + field**2 * MU_COLD * tau / 1.5 + 0.001
    return brentq(lambda t: field**2 * mobility(t, **model) * tau
                  - 1.5 * (t - TH_L), TH_L, upper,
                  xtol=1e-14, rtol=1e-13)


def velocity(field, tau=TAU, **model):
    return field * mobility(solve_theta(field, tau, **model), **model)


def numerical_peak(tau=TAU):
    found = minimize_scalar(lambda f: -velocity(f, tau), bounds=(5e4, 1e6),
                            method="bounded", options={"xatol": 0.1})
    assert found.success
    return found.x


# Populations from integrals over the two densities of states.
for theta in (TH_L, 0.07, 0.15):
    lower = quad(lambda e: M1**1.5 * np.sqrt(e) * np.exp(-e / theta),
                 0, 50 * theta, epsabs=0, epsrel=1e-9)[0]
    upper = quad(lambda e: N_SAT * M2**1.5 * np.sqrt(e - GAP)
                 * np.exp(-e / theta), GAP, GAP + 50 * theta,
                 epsabs=0, epsrel=1e-9)[0]
    assert np.isclose(upper / lower, R * np.exp(-GAP / theta), rtol=1e-6)

# Mobility from the energy-weighted momentum relaxation time.
mass = M1 * const.m_e
free_path = (MU_COLD * 3 * np.sqrt(2 * np.pi * mass * const.k * T_LATTICE)
             / (4 * const.e))
for theta in (TH_L, 0.07, 0.15):
    def weighted_time(x):
        speed = np.sqrt(2 * theta * const.e * x / mass)
        return x**1.5 * np.exp(-x) * free_path / speed
    top = quad(weighted_time, 0, 50)[0]
    bottom = quad(lambda x: x**1.5 * np.exp(-x), 0, 50)[0]
    mu_integral = const.e / mass * top / bottom
    assert np.isclose(mu_integral, mobility(theta, ratio=0), rtol=1e-6)

# Threshold from q=1 against direct maximization of v(F).
th_peak = threshold_theta()
f_peak = field_from_theta(th_peak)
v_peak = f_peak * mobility(th_peak)
f_numeric = numerical_peak()
assert np.isclose(f_numeric, f_peak, rtol=1e-4)
assert 2.5e5 < f_peak < 4e5
th_min = brentq(lambda t: q_index(t) - 1, 0.15, 1.0)
f_min = field_from_theta(th_min)
v_min = f_min * mobility(th_min)
theta_grid = np.geomspace(1.001 * TH_L, 5, 4000)
assert np.count_nonzero(np.diff(np.sign(q_index(theta_grid) - 1))) == 2
assert np.all(np.diff(field_from_theta(theta_grid)) > 0)

# Most negative slope, and finite-difference checks in all regimes.
steep = minimize_scalar(differential_mobility, bounds=(th_peak, th_min),
                        method="bounded", options={"xatol": 1e-10})
th_steep = steep.x
f_steep = field_from_theta(th_steep)
assert steep.fun <= np.min(differential_mobility(theta_grid)) + 1e-7
for field in (1e5, f_peak, f_steep, 1e6, 3e6):
    step = 1e-4 * field
    slope = (velocity(field + step) - velocity(field - step)) / (2 * step)
    theta = solve_theta(field)
    assert abs(slope - differential_mobility(theta)) < 1e-5 * mobility(theta)
assert steep.fun < 0

# Relaxation-time scaling, found without using the q=1 condition.
f_long = numerical_peak(4 * TAU)
assert np.isclose(f_long, f_numeric / 2, rtol=1e-4)
assert np.isclose(solve_theta(f_long, 4 * TAU), th_peak, rtol=1e-4)

# For this p, neither heating alone nor transfer at equal mobility (b=1)
# gives NDM.
fields = np.geomspace(1e4, 3e6, 250)
for control in ({"ratio": 0.0}, {"b": 1.0}):
    speeds = np.array([velocity(f, **control) for f in fields])
    assert np.all(np.diff(speeds) > 0)

# Necessary gap, and the smallest gap for this density-of-states ratio.
root_b = np.sqrt(B)
r_grid = np.geomspace(1e-4, 1e5, 20001)
g_grid = (1 - B) * r_grid / ((1 + r_grid) * (1 + B * r_grid))
assert np.isclose(g_grid.max(), (1 - root_b) / (1 + root_b), rtol=1e-6)
gap_bound = 4 * (1 - P) * TH_L * (1 + root_b) / (1 - root_b)
for trial_ratio in np.geomspace(1e-2, 1e6, 81):
    assert np.max(q_index(theta_grid, gap=0.99 * gap_bound,
                          ratio=trial_ratio)) < 1


def largest_q(gap):
    return np.max(q_index(theta_grid, gap=gap))


gap_min = brentq(lambda gap: largest_q(gap) - 1, 0.05, GAP)
assert gap_min > gap_bound
assert all(largest_q(g) < 1 for g in np.linspace(0.005, 0.99 * gap_min, 60))

# Time evolution including the potential energy of the satellite valleys.
test_field, return_time_ps = 6e5, 1.0


def evolution(time_ps, state):
    fraction, total_energy = state
    theta = (total_energy - GAP * fraction) / 1.5
    r = R * np.exp(-GAP / theta)
    mu_1 = MU_COLD * (TH_L / theta) ** P
    speed = test_field * mu_1 * (1 - fraction + B * fraction)
    transfer = (r * (1 - fraction) - fraction) / return_time_ps
    heating = test_field * speed * 1e-12
    return [transfer, heating - 1.5 * (theta - TH_L) / (TAU * 1e12)]


history = solve_ivp(evolution, (0, 200), [0.0, 1.5 * TH_L], method="LSODA",
                    rtol=1e-9, atol=1e-12)
assert history.success
theta_late = (history.y[1, -1] - GAP * history.y[0, -1]) / 1.5
assert np.isclose(theta_late, solve_theta(test_field), rtol=1e-6)


def phonon_correction(theta):
    """Population-ratio correction from balanced golden-rule phonon rates."""
    occupation = 1 / np.expm1(PHONON / TH_L)
    up = down = 0.0
    for sign, weight in ((1, occupation), (-1, occupation + 1)):
        start = GAP - sign * PHONON
        up += weight * np.exp(-start / theta) * quad(
            lambda z: np.sqrt(z * (z + start)) * np.exp(-z / theta),
            0, 50 * theta, epsabs=0, epsrel=1e-9)[0]
        down += weight * np.exp(-GAP / theta) * quad(
            lambda z: np.sqrt(z * (z + GAP + sign * PHONON))
            * np.exp(-z / theta), 0, 50 * theta,
            epsabs=0, epsrel=1e-9)[0]
    return up / down


assert np.isclose(phonon_correction(TH_L), 1, rtol=1e-6)
correction = phonon_correction(th_peak)


def corrected_mobility(theta):
    r = R * np.exp(-GAP / theta) * phonon_correction(theta)
    return mobility_from_ratio(theta, r)


corrected = minimize_scalar(
    lambda t: -(t - TH_L) * corrected_mobility(t),
    bounds=(0.04, 0.15), method="bounded", options={"xatol": 1e-8})
f_corrected = np.sqrt(1.5 * (corrected.x - TH_L)
                      / (TAU * corrected_mobility(corrected.x)))
assert abs(f_corrected / f_peak - 1) < 0.1

# Sensitivities and the neglected central-valley drift energy.
th_constant = threshold_theta(p=0.0)
f_constant = field_from_theta(th_constant, p=0.0)
slope_constant = np.min(differential_mobility(theta_grid, p=0.0))
th_double = threshold_theta(ratio=N_SAT * R)
f_double = field_from_theta(th_double, ratio=N_SAT * R)
v_central = f_peak * mobility(th_peak, ratio=0)
drift_energy = 0.5 * mass * v_central**2 / const.e
assert drift_energy < 0.1 * 1.5 * th_peak
r_peak = R * np.exp(-GAP / th_peak)

print(f"Lattice temperature: {T_LATTICE:.0f} K")
print(f"Lattice thermal energy: {1000*TH_L:.2f} meV")
print(f"Central mass: {M1:.2f} electron masses")
print(f"Satellite mass, each: {M2:.2f} electron masses")
print(f"Number of satellite valleys: {N_SAT}")
print(f"Valley separation: {GAP:.2f} eV")
print(f"Cold central mobility: {1e4*MU_COLD:.0f} cm^2/(V s)")
print(f"Cold satellite mobility: {1e4*B*MU_COLD:.0f} cm^2/(V s)")
print(f"Mobility ratio b: {B:.2f}; exponent p: {P:.1f}")
print(f"Energy relaxation time: {TAU*1e12:.1f} ps")
print(f"Density-of-states ratio R: {R:.3f}")
print(f"Central mean free path: {free_path*1e9:.1f} nm")
print(f"Threshold field: {f_peak/1e5:.3f} kV/cm")
print(f"Threshold from direct maximum: {f_numeric/1e5:.3f} kV/cm")
print(f"Threshold thermal energy: {1000*th_peak:.2f} meV")
print(f"Threshold electron temperature: {th_peak/K_EV:.1f} K")
print(f"Threshold population ratio r: {r_peak:.4f}")
print(f"Threshold satellite fraction: {100*r_peak/(1+r_peak):.2f} %")
print(f"Threshold mean mobility: {1e4*mobility(th_peak):.1f} cm^2/(V s)")
print(f"Peak velocity: {v_peak/1e5:.4f} x 10^7 cm/s")
print(f"Central drift energy at threshold: {1000*drift_energy:.2f} meV")
print(f"Mean thermal energy at threshold: {1500*th_peak:.2f} meV")
print(f"Steepest negative slope at: {f_steep/1e5:.3f} kV/cm")
print(f"Electron temperature there: {th_steep/K_EV:.1f} K")
print(f"Index q there: {q_index(th_steep):.4f}")
print(f"Most negative mobility: {1e4*steep.fun:.1f} cm^2/(V s)")
print(f"Model velocity minimum at: {f_min/1e5:.2f} kV/cm")
print(f"Minimum velocity: {v_min/1e5:.4f} x 10^7 cm/s")
print(f"Electron temperature at minimum: {th_min/K_EV:.0f} K")
print("F (kV/cm), Te (K), satellites (%), v (10^7 cm/s):")
for field in (1e5, 2e5, 3e5, 5e5, 7e5, 1e6):
    theta = solve_theta(field)
    r = R * np.exp(-GAP / theta)
    print(f"{field/1e5:.0f}, {theta/K_EV:.1f}, {100*r/(1+r):.2f}, "
          f"{velocity(field)/1e5:.4f}")
print(f"No satellites, v at 10 kV/cm: "
      f"{velocity(1e6, ratio=0)/1e5:.4f} x 10^7 cm/s")
for tau_ps in (1, 3):
    print(f"Threshold for tau={tau_ps} ps: "
          f"{field_from_theta(th_peak, tau_ps*1e-12)/1e5:.3f} kV/cm")
print(f"Threshold for p=0: {f_constant/1e5:.3f} kV/cm")
print(f"Most negative mobility, p=0: {1e4*slope_constant:.1f} cm^2/(V s)")
print(f"Double-counted R: {N_SAT*R:.2f}")
print(f"Double-counted threshold: {f_double/1e5:.3f} kV/cm")
print(f"Necessary gap bound: {1000*gap_bound:.1f} meV")
print(f"Smallest gap with NDM for this R: {1000*gap_min:.1f} meV")
print(f"Intervalley phonon energy: {1000*PHONON:.0f} meV")
print(f"Population correction at threshold: {correction:.4f}")
print(f"Phonon-corrected threshold: {f_corrected/1e5:.3f} kV/cm")
print("all assertions hold")
```

Output:

```
Lattice temperature: 300 K
Lattice thermal energy: 25.85 meV
Central mass: 0.07 electron masses
Satellite mass, each: 0.20 electron masses
Number of satellite valleys: 4
Valley separation: 0.30 eV
Cold central mobility: 8000 cm^2/(V s)
Cold satellite mobility: 400 cm^2/(V s)
Mobility ratio b: 0.05; exponent p: 0.5
Energy relaxation time: 2.0 ps
Density-of-states ratio R: 19.318
Central mean free path: 152.6 nm
Threshold field: 3.326 kV/cm
Threshold from direct maximum: 3.326 kV/cm
Threshold thermal energy: 76.46 meV
Threshold electron temperature: 887.3 K
Threshold population ratio r: 0.3819
Threshold satellite fraction: 27.64 %
Threshold mean mobility: 3430.5 cm^2/(V s)
Peak velocity: 1.1411 x 10^7 cm/s
Central drift energy at threshold: 4.76 meV
Mean thermal energy at threshold: 114.69 meV
Steepest negative slope at: 5.167 kV/cm
Electron temperature there: 1176.0 K
Index q there: 1.3703
Most negative mobility: -331.3 cm^2/(V s)
Model velocity minimum at: 23.76 kV/cm
Minimum velocity: 0.8983 x 10^7 cm/s
Electron temperature at minimum: 3603 K
F (kV/cm), Te (K), satellites (%), v (10^7 cm/s):
1, 406.0, 0.36, 0.6853
2, 622.0, 6.69, 1.0406
3, 828.0, 22.38, 1.1375
5, 1152.0, 48.47, 1.1013
7, 1425.5, 62.69, 1.0391
10, 1807.7, 73.79, 0.9744
No satellites, v at 10 kV/cm: 2.2523 x 10^7 cm/s
Threshold for tau=1 ps: 4.704 kV/cm
Threshold for tau=3 ps: 2.716 kV/cm
Threshold for p=0: 3.688 kV/cm
Most negative mobility, p=0: -95.4 cm^2/(V s)
Double-counted R: 77.27
Double-counted threshold: 2.380 kV/cm
Necessary gap bound: 81.5 meV
Smallest gap with NDM for this R: 121.0 meV
Intervalley phonon energy: 30 meV
Population correction at threshold: 0.8907
Phonon-corrected threshold: 3.397 kV/cm
all assertions hold
```
